# Umklapp freeze-out and phonon drag in the resistivity of potassium: a program that tests the result

```python
# Result under test: in a bcc metal with one electron per atom, the umklapp
# resistivity from longitudinal phonons freezes out as T*exp(-Theta/T),
# Theta = hbar*c*(G-2kF)/kB, and
# the normal T^5 term vanishes when phonons lose momentum only to electrons.
# Symbols: q phonon wavevector, G reciprocal vector, K = q+G momentum transfer,
# kF Fermi wavevector, c sound speed, "pinned" = phonons held at equilibrium,
# "drag" = phonons free to drift, leak = rate of phonon relaxation
# to rest by other means than electrons / rate by electrons.
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize
from scipy.special import zeta

hbar, kB, qe, me = const.hbar, const.k, const.e, const.m_e
a, c, core = 0.5e-9, 2000.0, 0.12e-9
mass = 40 * const.atomic_mass
cell = a**3 / 2
n = 1 / cell
kF = (3 * np.pi**2 * n)**(1 / 3)
EF = (hbar * kF)**2 / (2 * me)
vF = hbar * kF / me
kTF2 = qe**2 * me * kF / (np.pi**2 * hbar**2 * const.epsilon_0)
G110 = 2 * np.pi * np.sqrt(2) / a
qmin = G110 - 2 * kF
theta = hbar * c * qmin / kB
nm = 1e-9

# ---- geometry: search over pairs of points on the Fermi sphere
indices = [h for h in itertools.product(range(-2, 3), repeat=3)
           if sum(h) % 2 == 0 and 0 < sum(i * i for i in h) <= 4]
Gs = np.array([(0, 0, 0)] + indices) * 2 * np.pi / a
rng = np.random.default_rng(3)


def gap(p, G):
    k1 = p[:3] / np.linalg.norm(p[:3])
    k2 = p[3:] / np.linalg.norm(p[3:])
    return np.linalg.norm((k2 - k1) - G / kF)


searched = min(minimize(gap, rng.normal(size=6), args=(G,)).fun
               for G in Gs[1:] for _ in range(4)) * kF
assert abs(searched / qmin - 1) < 1e-4


# ---- thermal phase-space factor, units hbar = m = kF = 1
def phase_space(K, w, T, width=0.001):
    k = np.linspace(0.775, 1.18, 700)[:, None]
    mu = np.linspace(-1, -0.2, 3201)[None, :]
    e1 = k**2 / 2
    change = k * K * mu + K**2 / 2
    f1 = 1 / (np.exp((e1 - 0.5) / T) + 1)
    empty = 1 / (np.exp(-(e1 + change - 0.5) / T) + 1)
    delta = np.exp(-(change - w)**2 / (2 * width**2))
    delta /= width * np.sqrt(2 * np.pi)
    integrand = 2 * np.pi * k**2 * f1 * empty * delta
    return integrand.sum() * (k[1, 0] - k[0, 0]) * (mu[0, 1] - mu[0, 0])


phase_number = phase_space(1.0, 0.01, 0.01)
phase_formula = 2 * np.pi * 0.01 / (1 - np.exp(-1.0))
assert abs(phase_number / phase_formula - 1) < 0.02
beyond_edge = phase_space(2.2, 0.01, 0.01) / phase_number
assert beyond_edge < 1e-3

# ---- discrete kinetic equation: integer points on a Fermi circle
points = np.array([(x, y) for x in range(-8, 9) for y in range(-8, 9)
                   if x * x + y * y == 65])
M = len(points)
force = points[:, 0].astype(float)


def processes(g):
    # wavevectors that differ by a multiple of g belong to one phonon
    found = []
    for i in range(M):
        for j in range(M):
            if i != j:
                K = points[j] - points[i]
                found.append((i, j, tuple(K % g), K[0], np.hypot(*K)))
    return found


def extra_resistance(g, pinned=False, leak=0.0, impurity=1e6):
    events = processes(g)
    label = {q: M + i for i, q in enumerate(sorted({e[2] for e in events}))}
    H = np.zeros((M + len(label),) * 2)
    for i, j, q, _, W in events:
        v = np.zeros(len(H))
        v[i], v[j], v[label[q]] = 1, -1, 1
        H += W * np.outer(v, v)
        H[label[q], label[q]] += leak * W
    H[:M, :M] += impurity * (np.eye(M) - 1 / M)
    if pinned:
        H = H[:M, :M]
    b = np.zeros(len(H))
    b[:M] = force
    response = b @ np.linalg.pinv(H, rcond=1e-13, hermitian=True) @ b
    return 1 / response - impurity / (force @ force)


# spacing 17: umklapp occurs, but each phonon has a single momentum transfer;
# spacing 18: some phonons take part in both normal and umklapp processes
no_umklapp, single_channel, shared_channel = 10**6, 17, 18
toy_pinned = extra_resistance(no_umklapp, pinned=True)
toy_drag = extra_resistance(no_umklapp)
toy_leak = extra_resistance(no_umklapp, leak=0.1)
toy_single = extra_resistance(single_channel)
toy_umklapp = extra_resistance(shared_channel)
assert toy_pinned > 0 and abs(toy_drag / toy_pinned) < 1e-4
clean_ratio = (extra_resistance(no_umklapp, impurity=1.0)
               / extra_resistance(no_umklapp, pinned=True, impurity=1.0))
assert abs(clean_ratio) < 1e-6
assert abs(toy_leak / toy_pinned / (0.1 / 1.1) - 1) < 5e-3
assert max(abs(e[3]) for e in processes(single_channel)) > single_channel / 2
assert abs(toy_single / toy_pinned) < 1e-4
groups = {}
for _, _, q, Kx, W in processes(shared_channel):
    groups.setdefault(q, []).append((W, Kx))
toy_formula = 0.0
for members in groups.values():
    W, Kx = np.array(members, float).T
    toy_formula += W @ Kx**2 - (W @ Kx)**2 / W.sum()
toy_formula /= (force @ force)**2
assert toy_formula > 1e-3 * toy_pinned
assert abs(toy_umklapp / toy_formula - 1) < 5e-3


# ---- three-dimensional metal, longitudinal phonons only; slow shear phonons
# can raise the umklapp term by orders of magnitude at a few kelvin
def potential(K):
    return -qe**2 / (const.epsilon_0 * cell) * np.cos(K * core) / (K**2 + kTF2)


def rate(K, pol):
    size = np.linalg.norm(K, axis=-1)
    coupling = (K * pol).sum(-1)**2 / size
    value = cell * me**2 * potential(size)**2 / (2 * np.pi * mass * hbar**3)
    return np.where(size < 2 * kF, value * coupling, 0.0)


def mode_sums(q, vectors):
    K = q[:, None, :] + vectors[None]
    pol = (q / np.linalg.norm(q, axis=1)[:, None])[:, None, :]
    R = rate(K, pol)
    K2 = (K**2).sum(-1)
    mean = (R[..., None] * K).sum(1) / R.sum(1)[:, None]
    drag = (R * ((K - mean[:, None, :])**2).sum(-1)).sum(1)
    return np.array([R[:, 0] * K2[:, 0], (R[:, 1:] * K2[:, 1:]).sum(1), drag])


def gauss(lo, hi, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return lo + (hi - lo) * (x + 1) / 2, w * (hi - lo) / 2


mid = (np.arange(60) + 0.5) / 60
s, t = [v.ravel() for v in np.meshgrid(mid, mid, indexing="ij")]
norm = np.sqrt(1 + s**2 + (s * t)**2)
directions = np.stack([np.ones_like(s), s, s * t], axis=1) / norm[:, None]
solid = 48 * s / norm**3 / 60**2
assert abs(solid.sum() / (4 * np.pi) - 1) < 1e-3
pieces = [gauss(0, qmin, 90), gauss(qmin, qmin + 4e9, 130),
          gauss(qmin + 4e9, 2 * np.pi / a, 40)]
radii = np.concatenate([p[0] for p in pieces])
radial_w = np.concatenate([p[1] for p in pieces])
table = []
for r in radii:
    q = r * directions
    inside = (q @ Gs[1:].T <= (Gs[1:]**2).sum(1) / 2).all(1)
    table.append((mode_sums(q, Gs) * solid * inside).sum(1))
table = np.array(table).T


def prefactor(T):
    return hbar**2 / (3 * n**2 * qe**2 * kB * T * 8 * np.pi**3)


def resistivity(T):
    x = hbar * c * radii / (kB * T)
    bose = np.exp(-x) / (-np.expm1(-x))**2
    return prefactor(T) * (table * radial_w * radii**2 * bose).sum(1)


def slope(T, part):
    lo, hi = resistivity(0.98 * T)[part], resistivity(1.02 * T)[part]
    return np.log(hi / lo) / np.log(1.02 / 0.98)


# normal term with pinned phonons; small-q potential equals -2*EF/3
R0 = cell * me**2 * (2 * EF / 3)**2 / (2 * np.pi * mass * hbar**3)
T5_formula = (prefactor(1.0) * 4 * np.pi * R0 * (kB / (hbar * c))**6
              * 120 * zeta(5))
normal_1K = resistivity(1.0)[0]
assert abs(normal_1K / T5_formula - 1) < 0.01
assert abs(slope(1.0, 0) - 5) < 0.03

# umklapp threshold: one cap around [110], factor exp(-theta/T) taken out
axis = np.array([1, 1, 0]) / np.sqrt(2)
side = np.array([0, 0, 1.0])
one_G = np.array([np.zeros(3), -G110 * axis])


def cap_scaled(T):
    total = 0.0
    for ds, w in zip(*gauss(0, 30 * kB * T / (hbar * c), 60)):
        q = qmin + ds
        edge = (G110**2 + q**2 - 4 * kF**2) / (2 * G110 * q)
        mu, wm = gauss(edge, 1, 20)
        vec = q * (mu[:, None] * axis + np.sqrt(1 - mu**2)[:, None] * side)
        x = hbar * c * q / (kB * T)
        bose = np.exp(-hbar * c * ds / (kB * T)) / (-np.expm1(-x))**2
        total += w * q**2 * bose * 2 * np.pi * (mode_sums(vec, one_G)[2] @ wm)
    return 12 * prefactor(T) * total


RN = R0 * (potential(qmin) / (2 * EF / 3))**2 * qmin
RU = R0 * (potential(2 * kF) / (2 * EF / 3))**2 * 2 * kF


def threshold_scaled(T):
    solid_slope = 2 * np.pi * 2 * kF / (G110 * qmin)
    series = G110**2 * RN * RU / (RN + RU)
    return (12 * prefactor(T) * qmin**2 * solid_slope * series
            * (kB * T / (hbar * c))**2)


threshold_ratio = cap_scaled(0.1) / threshold_scaled(0.1)
assert abs(threshold_ratio - 1) < 0.03
drag_1K = resistivity(1.0)[2]
cap_ratio = drag_1K / (cap_scaled(1.0) * np.exp(-theta))
assert abs(cap_ratio - 1) < 0.05
activation = slope(1.0, 2) - 1.0
assert abs(activation / theta - 1) < 0.03

# ---- slow shear branch of an anisotropic cubic solid
C11, C12, C44 = 4e9, 3e9, 2e9
density = mass / cell


def elastic(direction):
    D = (C44 * np.eye(3) + (C12 + C44) * np.outer(direction, direction)
         + (C11 - C12 - 2 * C44) * np.diag(direction**2))
    values, vectors = np.linalg.eigh(D)
    return np.sqrt(values / density), vectors


across = np.array([1, -1, 0]) / np.sqrt(2)


def boundary(angle, turn):
    d = (np.cos(angle) * axis + np.sin(angle)
         * (np.cos(turn) * across + np.sin(turn) * side))
    q = G110 * np.cos(angle) - np.sqrt(4 * kF**2 - (G110 * np.sin(angle))**2)
    return d, q


angles = np.linspace(0, 0.999 * np.arcsin(2 * kF / G110), 50)
lowest = np.array([[elastic(boundary(A, B)[0])[0][0] * boundary(A, B)[1]
                    for B in np.linspace(0, np.pi, 31)] for A in angles])
assert lowest[1:].min() > lowest[0].min()
speeds, modes = elastic(axis)
assert abs(modes[:, 0] @ axis) < 1e-7
theta_slow = hbar * lowest.min() / kB


def shear_series(angle):
    d, q = boundary(angle, 0.0)
    e = elastic(d)[1][:, 0]
    vec = 1.0001 * q * d
    r1, r2 = rate(vec, e), rate(vec - G110 * axis, e)
    return float(r1 * r2 / (r1 + r2))


shear_growth = shear_series(0.02) / shear_series(0.01)
assert abs(shear_growth - 4) < 0.1

# ---- numbers for the text
print(f"lattice constant {a/nm:.2f} nm; ion mass {mass/const.atomic_mass:.0f} u")
print(f"sound speed {c:.0f} m/s; core radius {core/nm:.2f} nm")
print(f"electron density {n:.3e} m^-3; Fermi energy {EF/qe:.3f} eV")
print(f"Fermi velocity {vF:.3e} m/s; vF/(2c) = {vF/(2*c):.0f} (no unit)")
print(f"kF*a = {kF*a:.4f}; G110*a = {G110*a:.4f}; qmin*a = {qmin*a:.4f} (no unit)")
print(f"kF = {kF*nm:.4f} nm^-1; 2kF = {2*kF*nm:.4f} nm^-1")
print(f"G110 = {G110*nm:.4f} nm^-1; qmin = {qmin*nm:.4f} nm^-1")
print(f"qmin from search on Fermi sphere = {searched*nm:.4f} nm^-1")
print(f"qmin/(2kF) = {qmin/(2*kF):.4f} (no unit)")
print(f"activation temperature hbar*c*qmin/kB = {theta:.2f} K")
print(f"activation energy = {theta*kB/qe*1e3:.3f} meV")
print(f"phase-space factor, sum/formula = {phase_number/phase_formula:.4f}")
print(f"phase space at K=2.2kF relative to K=kF = {beyond_edge:.1e}")
print("discrete kinetic equation, ratios without unit:")
print(f"  normal only, drag/pinned = {abs(toy_drag/toy_pinned):.1e}")
print(f"  same with weak impurities = {abs(clean_ratio):.1e}")
print(f"  normal only, leak 0.1, left/pinned = {toy_leak/toy_pinned:.4f}")
print(f"  single-channel umklapp, drag/pinned = {abs(toy_single/toy_pinned):.1e}")
print(f"  shared-channel umklapp, drag/pinned = {toy_umklapp/toy_pinned:.4f}")
print(f"  shared-channel umklapp, solved/formula = {toy_umklapp/toy_formula:.4f}")
print(f"w(2kF)/w(0) = {potential(2*kF)/potential(0.0):.4f} (no unit)")
print(f"umklapp/normal rate at threshold = {RU/RN:.4f} (no unit)")
print(f"normal pinned at 1 K: integral {normal_1K:.4e} ohm m")
print(f"normal pinned at 1 K: T^5 formula {T5_formula:.4e} ohm m")
print(f"normal pinned: local power of T at 1 K = {slope(1.0, 0):.3f}")
print("T (K) | normal pinned | umklapp pinned | total with drag (ohm m)")
for T in (1.0, 1.5, 2.0, 3.0, 4.0, 6.0, 8.0):
    values = resistivity(T)
    print(f"{T:5.1f} | {values[0]:.3e} | {values[1]:.3e} | {values[2]:.3e}")
print(f"threshold law at 0.1 K: integral/formula = {threshold_ratio:.4f}")
print(f"threshold law at 1 K: integral/formula = "
      f"{drag_1K/(threshold_scaled(1.0)*np.exp(-theta)):.4f}")
print(f"zone integral/12 separate caps at 1 K = {cap_ratio:.4f}")
print(f"activation temperature from slope at 1 K = {activation:.2f} K")
print(f"drag total: local power of T at 2 K = {slope(2.0, 2):.2f}")
print(f"drag total: local power of T at 4 K = {slope(4.0, 2):.2f}")
for T in (1.0, 2.0):
    share = resistivity(T)[2] / resistivity(T)[0]
    print(f"longitudinal only, leak making normal = umklapp at {T:.0f} K: {share/(1-share):.2e}")
print(f"stiffness C11, C12, C44 = {C11/1e9:.0f}, {C12/1e9:.0f}, {C44/1e9:.0f} GPa")
print(f"density = {density:.1f} kg/m^3")
print(f"[110] speeds = {speeds[0]:.0f}, {speeds[1]:.0f}, {speeds[2]:.0f} m/s")
print(f"slow-shear activation temperature = {theta_slow:.2f} K")
print(f"shear coupling growth when angle doubles = {shear_growth:.3f}")
print("no test failed")
```

Output:

```
lattice constant 0.50 nm; ion mass 40 u
sound speed 2000 m/s; core radius 0.12 nm
electron density 1.600e+28 m^-3; Fermi energy 2.315 eV
Fermi velocity 9.025e+05 m/s; vF/(2c) = 226 (no unit)
kF*a = 3.8978; G110*a = 8.8858; qmin*a = 1.0902 (no unit)
kF = 7.7956 nm^-1; 2kF = 15.5911 nm^-1
G110 = 17.7715 nm^-1; qmin = 2.1804 nm^-1
qmin from search on Fermi sphere = 2.1804 nm^-1
qmin/(2kF) = 0.1399 (no unit)
activation temperature hbar*c*qmin/kB = 33.31 K
activation energy = 2.870 meV
phase-space factor, sum/formula = 1.0005
phase space at K=2.2kF relative to K=kF = 1.3e-05
discrete kinetic equation, ratios without unit:
  normal only, drag/pinned = 4.6e-12
  same with weak impurities = 1.7e-15
  normal only, leak 0.1, left/pinned = 0.0909
  single-channel umklapp, drag/pinned = 1.1e-12
  shared-channel umklapp, drag/pinned = 0.4157
  shared-channel umklapp, solved/formula = 1.0000
w(2kF)/w(0) = -0.1288 (no unit)
umklapp/normal rate at threshold = 0.1336 (no unit)
normal pinned at 1 K: integral 1.3076e-16 ohm m
normal pinned at 1 K: T^5 formula 1.3133e-16 ohm m
normal pinned: local power of T at 1 K = 4.991
T (K) | normal pinned | umklapp pinned | total with drag (ohm m)
  1.0 | 1.308e-16 | 1.324e-25 | 1.555e-25
  1.5 | 9.876e-16 | 1.277e-20 | 1.514e-20
  2.0 | 4.130e-15 | 4.243e-18 | 5.079e-18
  3.0 | 3.070e-14 | 1.534e-15 | 1.864e-15
  4.0 | 1.256e-13 | 3.071e-14 | 3.776e-14
  6.0 | 8.791e-13 | 6.481e-13 | 8.122e-13
  8.0 | 3.328e-12 | 3.063e-12 | 3.897e-12
threshold law at 0.1 K: integral/formula = 0.9961
threshold law at 1 K: integral/formula = 0.9572
zone integral/12 separate caps at 1 K = 0.9982
activation temperature from slope at 1 K = 33.28 K
drag total: local power of T at 2 K = 17.56
drag total: local power of T at 4 K = 9.11
longitudinal only, leak making normal = umklapp at 1 K: 1.19e-09
longitudinal only, leak making normal = umklapp at 2 K: 1.23e-03
stiffness C11, C12, C44 = 4, 3, 2 GPa
density = 1062.7 kg/m^3
[110] speeds = 686, 1372, 2275 m/s
slow-shear activation temperature = 11.42 K
shear coupling growth when angle doubles = 4.002
no test failed
```
